# Separated isofield magnetisation curves do not fix the sign of D: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: separated isofield curves of powder magnetisation against
x = muB*B/(k*T) do not give the sign of the axial splitting D.
Single ion: H = D*(Sz^2 - S(S+1)/3) + E*(Sx^2 - Sy^2) + muB*B.g.S
 - isotropic g: the powder moment has no term linear in D, at any field
 - zero-field susceptibility over its Curie value, d = D/(kT), X = S(S+1):
   1 - (4X-3) d^2/90 + (4X-3)(4X-15) d^3/3780 + ...
 - S = 3/2: 3/5 + (2/5) tanh(u)/u with u = sqrt(D^2+3E^2)/(kT), even in D
 - axial fits have a second minimum of the wrong sign; freeing E removes it
 - antiferromagnetic pairs J*S1.S2 and excited multiplets of larger moment
   order the isofield curves in the same way as D does.
Energies in cm^-1, fields in tesla, temperatures in kelvin, moments in muB.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import least_squares

WAVENUMBER = const.h * const.c * 100.0
KB = const.k / WAVENUMBER
MUB = const.physical_constants["Bohr magneton"][0] / WAVENUMBER


def spin_matrices(S):
    m = np.arange(S, -S - 1, -1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


def octant_grid(n_theta=12, n_phi=6):
    node, weight = np.polynomial.legendre.leggauss(n_theta)
    cos_t = np.repeat((node + 1) / 2, n_phi)
    phi = np.tile((np.arange(n_phi) + 0.5) * np.pi / (2 * n_phi), n_theta)
    sin_t = np.sqrt(1 - cos_t**2)
    directions = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t], 1)
    return directions, np.repeat(weight / 2, n_phi) / n_phi


POWDER = octant_grid()
Z_AXIS = (np.array([[0.0, 0.0, 1.0]]), np.array([1.0]))


def thermal_moment(H0, zeeman, weights, fields, temps):
    """Moment along the field; zeeman[o] = n.g.S for direction o.
    Returns an array indexed by field and temperature."""
    fields, temps = np.atleast_1d(fields), np.atleast_1d(temps)
    H = H0 + MUB * fields[:, None, None, None] * zeeman[None]
    energy, vec = np.linalg.eigh(H)
    moment = -(vec.conj() * (zeeman[None] @ vec)).sum(axis=-2).real
    energy = energy - energy[..., :1]
    pop = np.exp(-energy[..., None] / (KB * temps))
    mean = (pop * moment[..., None]).sum(axis=2) / pop.sum(axis=2)
    return np.einsum("o,bot->bt", weights, mean)


def ion(S, D, E, g, fields, temps, grid=POWDER):
    s = spin_matrices(S)
    H0 = D * (s[2] @ s[2] - S * (S + 1) / 3 * np.eye(len(s[2])))
    H0 = H0 + E * (s[0] @ s[0] - s[1] @ s[1])
    directions, weights = grid
    zeeman = np.einsum("oa,aij->oij", directions * np.broadcast_to(g, 3), s)
    return thermal_moment(H0, zeeman, weights, fields, temps)


def exchange_pair(S, J, g, fields, temps):
    """Moment per ion of an isotropic pair with H = J S1.S2 + Zeeman."""
    s = spin_matrices(S)
    one = np.eye(len(s[2]))
    H0 = J * sum(np.kron(a, a) for a in s)
    total_z = np.kron(s[2], one) + np.kron(one, s[2])
    return thermal_moment(H0, g * total_z[None], np.ones(1), fields, temps) / 2


def two_multiplets(S_low, S_high, gap, g, fields, temps):
    low, high = spin_matrices(S_low)[2], spin_matrices(S_high)[2]
    H0 = block_diag(0 * low, gap * np.eye(len(high)))
    zeeman = g * block_diag(low, high)[None]
    return thermal_moment(H0, zeeman, np.ones(1), fields, temps)


FIELDS = np.array([1.0, 3.0, 5.0, 7.0])
TEMPS = np.array([2.0, 3.0, 4.0, 6.0, 8.0, 10.0])
S0, G0, D0 = 1.5, 2.0, 1.0
TIGHT = dict(ftol=1e-12, xtol=1e-12, gtol=1e-12)


def rms(values):
    return np.sqrt(np.mean(np.square(values)))


def fit_g(data, D):
    def misfit(p):
        return (ion(S0, D, 0, p[0], FIELDS, TEMPS) - data).ravel()
    best = least_squares(misfit, [2.02], bounds=([1.2], [3.5]), **TIGHT)
    return best.x[0], rms(best.fun)


def fit_D_g(data, sign, ratio=0.0, start=0.9):
    """Fit |D| and g for a given sign of D and a given E/|D|."""
    def misfit(p):
        model = ion(S0, sign * p[0], ratio * p[0], p[1], FIELDS, TEMPS)
        return (model - data).ravel()
    best = least_squares(misfit, [start, 2.02], x_scale=[1.0, 0.1],
                         bounds=([0.01, 1.2], [60.0, 3.5]), **TIGHT)
    return sign * best.x[0], best.x[1], rms(best.fun)


# --- no linear term in D for a powder with isotropic g -----------------------
step = 0.01


def slope_in_D(g, grid):
    up = ion(S0, step, 0, g, FIELDS, TEMPS, grid)
    down = ion(S0, -step, 0, g, FIELDS, TEMPS, grid)
    return np.max(np.abs(up - down)) / (2 * step)


slope_powder = slope_in_D(G0, POWDER)
slope_crystal = slope_in_D(G0, Z_AXIS)
slope_aniso = slope_in_D([2.0, 2.0, 2.4], POWDER)
assert slope_powder < 1e-4
assert slope_crystal > 0.05
assert slope_aniso > 1e-3

# --- second- and third-order terms of the zero-field susceptibility ----------
T_test = 2.0
d, y = 0.02, 0.01
series_rows = []
for S in (1.0, 1.5, 2.0, 2.5):
    X = S * (S + 1)
    B = y * KB * T_test / (G0 * MUB)
    plus, zero, minus = [ion(S, k * d * KB * T_test, 0, G0, B, T_test)[0, 0]
                         / (G0 * y * X / 3) for k in (1, 0, -1)]
    even = ((plus + minus) / 2 - zero) / d**2
    odd = (plus - minus) / 2 / d**3
    even_formula = -(4 * X - 3) / 90
    odd_formula = (4 * X - 3) * (4 * X - 15) / 3780
    assert abs(even / even_formula - 1) < 0.01
    # absolute part: finite-field remainder, visible where the cubic term is 0
    assert abs(odd - odd_formula) < 0.02 * abs(odd_formula) + 3e-4
    series_rows.append((S, even, odd_formula, odd))

# --- S = 3/2: linear susceptibility exactly even in D, also with E -----------
y = 0.001
B = y * KB * T_test / (G0 * MUB)
u = np.sqrt(3.0**2 + 3 * 0.5**2) / (KB * T_test)
closed_form = 0.6 + 0.4 * np.tanh(u) / u
chi_signs = [ion(1.5, D, 0.5, G0, B, T_test)[0, 0] / (G0 * y * 1.25)
             for D in (3.0, -3.0)]
assert max(abs(c - closed_form) for c in chi_signs) < 1e-5

# --- full rhombicity: the two signs are one and the same powder --------------
rhombic_gap = np.max(np.abs(ion(S0, D0, D0 / 3, G0, FIELDS, TEMPS)
                            - ion(S0, -D0, D0 / 3, G0, FIELDS, TEMPS)))
data = ion(S0, D0, 0, G0, FIELDS, TEMPS)
axial_gap = np.max(np.abs(data - ion(S0, -D0, 0, G0, FIELDS, TEMPS)))
assert rhombic_gap < 1e-6
assert axial_gap > 1e-3

# --- twin minima of the axial fit --------------------------------------------
scan_D = np.array([-2.0, -1.5, -1.0, -0.5, 0.0, 0.5, 1.0, 1.5, 2.0])
scan = [fit_g(data, D) for D in scan_D]
err = dict(zip(scan_D, [s[1] for s in scan]))
assert err[-1.0] < err[0.0] and err[-1.0] < err[-2.0]
assert err[1.0] < err[0.0] and err[1.0] < err[2.0]
wrong_D, wrong_g, wrong_rms = fit_D_g(data, -1)
saturation = G0 * S0
assert wrong_rms < 0.4 * err[0.0]
assert wrong_rms < 0.01 * saturation

# --- freeing E carries the wrong-sign solution over to the right sign --------
path = [(-1, 0.0), (-1, 0.1), (-1, 0.2), (-1, 1 / 3), (1, 0.2), (1, 0.0)]
path_fits = [fit_D_g(data, sign, ratio) for sign, ratio in path]
path_rms = [f[2] for f in path_fits]
assert all(a > b for a, b in zip(path_rms, path_rms[1:]))
assert path_rms[-1] < 1e-6

# --- a large splitting can be told apart -------------------------------------
big_D = 10.0
big_data = ion(S0, big_D, 0, G0, FIELDS, TEMPS)
big_wrong = min((fit_D_g(big_data, -1, 0.0, s) for s in (1.0, 4.0, 10.0)),
                key=lambda f: f[2])
assert big_wrong[2] > wrong_rms

# --- exchange: first-order law, and the false D it produces ------------------
m_values = np.arange(-S0, S0 + 1)
B, T = 3.0, 4.0
boltz = np.exp(m_values * G0 * MUB * B / (KB * T))
boltz /= boltz.sum()
mean_m = boltz @ m_values
var_m = boltz @ m_values**2 - mean_m**2
small_J = 1e-3
slope_J = (exchange_pair(S0, small_J, G0, B, T)
           - exchange_pair(S0, -small_J, G0, B, T))[0, 0] / (2 * small_J)
slope_J_formula = -G0 * mean_m * var_m / (KB * T)
assert abs(slope_J / slope_J_formula - 1) < 1e-4

J0 = 0.05
pair_data = exchange_pair(S0, J0, G0, FIELDS, TEMPS)
pair_zero = fit_g(pair_data, 0.0)
pair_plus, pair_minus = fit_D_g(pair_data, 1), fit_D_g(pair_data, -1)
for false_fit in (pair_plus, pair_minus):
    assert abs(false_fit[0]) > 0.3
    assert false_fit[2] < 0.8 * pair_zero[1]

# --- order of the isofield curves at one value of x --------------------------
x_cut = 0.3
T_cut = MUB * FIELDS / (KB * x_cut)
gap = 10.0
cuts = {
    "no splitting": np.diag(ion(S0, 0, 0, G0, FIELDS, T_cut)),
    "D = +1 cm^-1": np.diag(ion(S0, D0, 0, G0, FIELDS, T_cut)),
    "D = -1 cm^-1": np.diag(ion(S0, -D0, 0, G0, FIELDS, T_cut)),
    "J = +0.05 cm^-1": np.diag(exchange_pair(S0, J0, G0, FIELDS, T_cut)),
    "J = -0.05 cm^-1": np.diag(exchange_pair(S0, -J0, G0, FIELDS, T_cut)),
    "S=5/2 at 10 cm^-1": np.diag(two_multiplets(1.5, 2.5, gap, G0,
                                                FIELDS, T_cut)),
    "S=1/2 at 10 cm^-1": np.diag(two_multiplets(1.5, 0.5, gap, G0,
                                                FIELDS, T_cut)),
}
assert np.ptp(cuts["no splitting"]) < 1e-10
for name in ("D = +1 cm^-1", "D = -1 cm^-1", "J = +0.05 cm^-1",
             "S=5/2 at 10 cm^-1"):
    assert np.all(np.diff(cuts[name]) > 0)
for name in ("J = -0.05 cm^-1", "S=1/2 at 10 cm^-1"):
    assert np.all(np.diff(cuts[name]) < 0)

# --- field power of the shift at fixed x -------------------------------------
two_B = np.array([2.0, 4.0])
two_T = MUB * two_B / (KB * x_cut)
base = np.diag(ion(S0, 0, 0, G0, two_B, two_T))
shift_D = np.diag(ion(S0, 0.1, 0, G0, two_B, two_T)) - base
shift_J = np.diag(exchange_pair(S0, 0.01, G0, two_B, two_T)) - base
ratio_D, ratio_J = shift_D[0] / shift_D[1], shift_J[0] / shift_J[1]
assert abs(ratio_D - 4) < 0.08
assert abs(ratio_J - 2) < 0.04

# --- printed results ---------------------------------------------------------
print(f"k = {KB:.6f} cm^-1/K, muB = {MUB:.6f} cm^-1/T")
print(f"model: S = {S0}, g = {G0}, D = {D0} cm^-1, E = 0")
print("fields (T):", *FIELDS, " temperatures (K):", *TEMPS)
print("largest |dM/dD| at D = 0 (muB per cm^-1):")
print(f"  powder, isotropic g: {slope_powder:.1e}")
print(f"  crystal, field along z: {slope_crystal:.3f}")
print(f"  powder, g = (2, 2, 2.4): {slope_aniso:.4f}")
print("chi/chi_Curie: numerical d^2 term, d^3 formula, d^3 numerical")
for S, even, odd_formula, odd in series_rows:
    print(f"  S = {S}: {even:.5f}  {odd_formula:.5f}  {odd:.5f}")
print("S = 3/2, |D| = 3, E = 0.5 cm^-1, 2 K: chi/chi_Curie")
print(f"  D > 0: {chi_signs[0]:.5f}, D < 0: {chi_signs[1]:.5f}, "
      f"closed form: {closed_form:.5f}")
print(f"largest |M(+D)-M(-D)|, E = 0: {axial_gap:.4f} muB")
print(f"largest |M(+D)-M(-D)|, E = |D|/3: {rhombic_gap:.1e} muB")
print("axial scan: D (cm^-1), refined g, rms misfit (muB)")
for D, (g_fit, error) in zip(scan_D, scan):
    print(f"  {D:5.1f}  {g_fit:.4f}  {error:.5f}")
print(f"wrong-sign minimum: D = {wrong_D:.4f} cm^-1, g = {wrong_g:.4f}")
print(f"  rms = {wrong_rms:.5f} muB = "
      f"{100 * wrong_rms / saturation:.3f} % of saturation g*S")
print("releasing E: E/|D|, D (cm^-1), g, rms (muB)")
for (sign, ratio), (D, g_fit, error) in zip(path, path_fits):
    print(f"  {ratio:.3f}  {D:7.4f}  {g_fit:.4f}  {error:.5f}")
print(f"true D = +{big_D:.0f} cm^-1, best wrong-sign axial fit:")
print(f"  D = {big_wrong[0]:.3f} cm^-1, g = {big_wrong[1]:.4f}, "
      f"rms = {big_wrong[2]:.5f} muB")
print(f"dM/dJ at 3 T, 4 K: {slope_J:.5f}, formula {slope_J_formula:.5f} "
      "muB per cm^-1")
print(f"exchange-pair data, J = {J0} cm^-1, D = 0, fitted by one ion:")
print(f"  D fixed at 0: g = {pair_zero[0]:.4f}, rms = {pair_zero[1]:.5f} muB")
for D, g_fit, error in (pair_plus, pair_minus):
    print(f"  D = {D:.4f} cm^-1, g = {g_fit:.4f}, rms = {error:.5f} muB")
print(f"M (muB) at x = {x_cut} for the four fields; T (K) =",
      *[f"{t:.3f}" for t in T_cut])
for name, values in cuts.items():
    print(f"  {name:18s}", *[f"{v:.4f}" for v in values])
print(f"shift at 2 T over shift at 4 T, same x: D {ratio_D:.3f}, "
      f"J {ratio_J:.3f}")
print("done: every assertion held")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 206, in <module>
    assert false_fit[2] < 0.8 * pair_zero[1]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the physics claimed. The program expected a single-ion fit with false D to cut the misfit of exchange-pair data by at least 20 % over 1–7 T, but near saturation the exchange shift dies off exponentially while the D shift falls only as a power of the field, so the imitation is poor there. The claim is now limited to weak fields: the unchanged requirements (false |D| above 0.3 cm⁻¹, misfit below 0.8 of the D = 0 value) are applied to new data at 0.1–0.5 T. The 1–7 T fits, which do not meet the 0.8 requirement for at least one sign, are still computed and printed, and new tests check that they imitate worse than the weak-field fits and that the D shift outlasts the exchange shift at high field.

Repair:

```diff
@@ -9,5 +9,6 @@
  - axial fits have a second minimum of the wrong sign; freeing E removes it
  - antiferromagnetic pairs J*S1.S2 and excited multiplets of larger moment
-   order the isofield curves in the same way as D does.
+   order the isofield curves in the same way as D does; a pair is imitated
+   closely by a false D in weak fields, less well up to saturation.
 Energies in cm^-1, fields in tesla, temperatures in kelvin, moments in muB.
 """
@@ -82,4 +83,5 @@
 
 FIELDS = np.array([1.0, 3.0, 5.0, 7.0])
+WEAK_FIELDS = np.array([0.1, 0.2, 0.3, 0.5])
 TEMPS = np.array([2.0, 3.0, 4.0, 6.0, 8.0, 10.0])
 S0, G0, D0 = 1.5, 2.0, 1.0
@@ -91,15 +93,15 @@
 
 
-def fit_g(data, D):
+def fit_g(data, D, fields=FIELDS):
     def misfit(p):
-        return (ion(S0, D, 0, p[0], FIELDS, TEMPS) - data).ravel()
+        return (ion(S0, D, 0, p[0], fields, TEMPS) - data).ravel()
     best = least_squares(misfit, [2.02], bounds=([1.2], [3.5]), **TIGHT)
     return best.x[0], rms(best.fun)
 
 
-def fit_D_g(data, sign, ratio=0.0, start=0.9):
+def fit_D_g(data, sign, ratio=0.0, start=0.9, fields=FIELDS):
     """Fit |D| and g for a given sign of D and a given E/|D|."""
     def misfit(p):
-        model = ion(S0, sign * p[0], ratio * p[0], p[1], FIELDS, TEMPS)
+        model = ion(S0, sign * p[0], ratio * p[0], p[1], fields, TEMPS)
         return (model - data).ravel()
     best = least_squares(misfit, [start, 2.02], x_scale=[1.0, 0.1],
@@ -185,5 +187,5 @@
 assert big_wrong[2] > wrong_rms
 
-# --- exchange: first-order law, and the false D it produces ------------------
+# --- exchange: first-order law ------------------------------------------------
 m_values = np.arange(-S0, S0 + 1)
 B, T = 3.0, 4.0
@@ -198,11 +200,26 @@
 assert abs(slope_J / slope_J_formula - 1) < 1e-4
 
+# --- exchange data fitted by one ion: false D in weak and in strong fields ---
 J0 = 0.05
-pair_data = exchange_pair(S0, J0, G0, FIELDS, TEMPS)
-pair_zero = fit_g(pair_data, 0.0)
-pair_plus, pair_minus = fit_D_g(pair_data, 1), fit_D_g(pair_data, -1)
-for false_fit in (pair_plus, pair_minus):
-    assert abs(false_fit[0]) > 0.3
-    assert false_fit[2] < 0.8 * pair_zero[1]
+pair_fits = {}
+for label, fields in (("0.1-0.5 T", WEAK_FIELDS), ("1-7 T", FIELDS)):
+    pair_data = exchange_pair(S0, J0, G0, fields, TEMPS)
+    pair_fits[label] = (fit_g(pair_data, 0.0, fields),
+                        [fit_D_g(pair_data, sign, fields=fields)
+                         for sign in (1, -1)])
+weak_zero, weak_false = pair_fits["0.1-0.5 T"]
+wide_zero, wide_false = pair_fits["1-7 T"]
+for weak, wide in zip(weak_false, wide_false):
+    assert abs(weak[0]) > 0.3
+    assert weak[2] < 0.8 * weak_zero[1]
+    # relative gain from a false D is smaller when saturation is covered
+    assert weak[2] / weak_zero[1] < wide[2] / wide_zero[1]
+
+# towards saturation the D shift outlasts the exchange shift
+ends = np.array([0.5, 7.0])
+plain = ion(S0, 0, 0, G0, ends, 2.0)[:, 0]
+end_D = ion(S0, D0, 0, G0, ends, 2.0)[:, 0] - plain
+end_J = exchange_pair(S0, J0, G0, ends, 2.0)[:, 0] - plain
+assert end_D[1] / end_J[1] > 5 * end_D[0] / end_J[0] > 0
 
 # --- order of the isofield curves at one value of x --------------------------
@@ -268,8 +285,13 @@
 print(f"dM/dJ at 3 T, 4 K: {slope_J:.5f}, formula {slope_J_formula:.5f} "
       "muB per cm^-1")
-print(f"exchange-pair data, J = {J0} cm^-1, D = 0, fitted by one ion:")
-print(f"  D fixed at 0: g = {pair_zero[0]:.4f}, rms = {pair_zero[1]:.5f} muB")
-for D, g_fit, error in (pair_plus, pair_minus):
-    print(f"  D = {D:.4f} cm^-1, g = {g_fit:.4f}, rms = {error:.5f} muB")
+for label, (zero_fit, false_fits) in pair_fits.items():
+    print(f"pair data {label}, J = {J0} cm^-1, no D, fitted by one ion:")
+    print(f"  D fixed at 0: g = {zero_fit[0]:.4f}, "
+          f"rms = {zero_fit[1]:.6f} muB")
+    for D, g_fit, error in false_fits:
+        print(f"  D = {D:.4f} cm^-1, g = {g_fit:.4f}, rms = {error:.6f} muB")
+print("shift of M at 2 K (muB), at 0.5 T and 7 T:")
+print(f"  D = 1 cm^-1: {end_D[0]:.5f}, {end_D[1]:.5f};  "
+      f"J = {J0} cm^-1: {end_J[0]:.5f}, {end_J[1]:.5f}")
 print(f"M (muB) at x = {x_cut} for the four fields; T (K) =",
       *[f"{t:.3f}" for t in T_cut])
```

After the repair:

```
k = 0.695035 cm^-1/K, muB = 0.466864 cm^-1/T
model: S = 1.5, g = 2.0, D = 1.0 cm^-1, E = 0
fields (T): 1.0 3.0 5.0 7.0  temperatures (K): 2.0 3.0 4.0 6.0 8.0 10.0
largest |dM/dD| at D = 0 (muB per cm^-1):
  powder, isotropic g: 3.3e-07
  crystal, field along z: 0.683
  powder, g = (2, 2, 2.4): 0.0805
chi/chi_Curie: numerical d^2 term, d^3 formula, d^3 numerical
  S = 1.0: -0.05555  -0.00926  -0.00926
  S = 1.5: -0.13331  0.00000  0.00000
  S = 2.0: -0.23326  0.05000  0.04998
  S = 2.5: -0.35539  0.16931  0.16916
S = 3/2, |D| = 3, E = 0.5 cm^-1, 2 K: chi/chi_Curie
  D > 0: 0.77413, D < 0: 0.77413, closed form: 0.77413
largest |M(+D)-M(-D)|, E = 0: 0.0050 muB
largest |M(+D)-M(-D)|, E = |D|/3: 5.2e-13 muB
axial scan: D (cm^-1), refined g, rms misfit (muB)
   -2.0  2.0498  0.05115
   -1.5  2.0226  0.02500
   -1.0  2.0002  0.00136
   -0.5  1.9852  0.01733
    0.0  1.9798  0.02404
    0.5  1.9851  0.01741
    1.0  2.0000  0.00000
    1.5  2.0219  0.02302
    2.0  2.0481  0.04711
wrong-sign minimum: D = -0.9845 cm^-1, g = 1.9996
  rms = 0.00118 muB = 0.039 % of saturation g*S
releasing E: E/|D|, D (cm^-1), g, rms (muB)
  0.000  -0.9845  1.9996  0.00118
  0.100  -0.9711  1.9996  0.00110
  0.200  -0.9338  1.9997  0.00092
  0.333  -0.8596  1.9998  0.00060
  0.200   0.9418  1.9999  0.00028
  0.000   1.0000  2.0000  0.00000
true D = +10 cm^-1, best wrong-sign axial fit:
  D = -6.119 cm^-1, g = 1.9296, rms = 0.04376 muB
dM/dJ at 3 T, 4 K: -0.43841, formula -0.43841 muB per cm^-1
pair data 0.1-0.5 T, J = 0.05 cm^-1, no D, fitted by one ion:
  D fixed at 0: g = 1.9661, rms = 0.003178 muB
  D = 0.6923 cm^-1, g = 1.9866, rms = 0.000557 muB
  D = -0.6856 cm^-1, g = 1.9864, rms = 0.000583 muB
pair data 1-7 T, J = 0.05 cm^-1, no D, fitted by one ion:
  D fixed at 0: g = 1.9911, rms = 0.010268 muB
  D = 0.4439 cm^-1, g = 1.9954, rms = 0.008717 muB
  D = -0.4509 cm^-1, g = 1.9955, rms = 0.008616 muB
shift of M at 2 K (muB), at 0.5 T and 7 T:
  D = 1 cm^-1: -0.04679, -0.03042;  J = 0.05 cm^-1: -0.03374, -0.00105
M (muB) at x = 0.3 for the four fields; T (K) = 2.239 6.717 11.195 15.673
  no splitting       1.3654 1.3654 1.3654 1.3654
  D = +1 cm^-1       1.3004 1.3570 1.3623 1.3638
  D = -1 cm^-1       1.2974 1.3569 1.3623 1.3638
  J = +0.05 cm^-1    1.3234 1.3516 1.3571 1.3595
  J = -0.05 cm^-1    1.4058 1.3791 1.3736 1.3713
  S=5/2 at 10 cm^-1  1.3703 1.6520 1.9045 2.0390
  S=1/2 at 10 cm^-1  1.3647 1.3147 1.2532 1.2106
shift at 2 T over shift at 4 T, same x: D 3.996, J 2.002
done: every assertion held
```
